# Thin-Film Ellipsometry: The Linear Thickness Law and Its Limits: test program

```python
"""
Thin-film limit of ellipsometry, tested against exact multilayer optics.

Result under test: for a film between ambient (eps_a) and substrate (eps_s),
  ln(rho/rho_bare) = d * 2i k0 n_a cos(phi) sin(phi)^2 * eps_s * j
                     / ((eps_s-eps_a)(eps_s cos(phi)^2 - eps_a sin(phi)^2)),
  j = eps_s + eps_a - eps_x - eps_s*eps_a/eps_z,
to first order in thickness d. rho = r_p/r_s, k0 = 2 pi/wavelength,
phi = angle of incidence, eps_x and eps_z = in-plane and normal film
permittivity. Time factor exp(-i w t); absorption means Im(eps) > 0.
Ellipsometric angles: rho = tan(Psi) exp(-i Delta). Lengths are in nm.
"""
import numpy as np
from scipy.integrate import solve_ivp

WAVELENGTH = 633.0
K0 = 2 * np.pi / WAVELENGTH


def wave(pol, eps_x, eps_z, kpar):
    """Normal wavenumber; scaled surface admittance (s) or impedance (p)."""
    if pol == "s":
        q = np.sqrt(eps_x * K0**2 - kpar**2 + 0j)
        return q, q
    q = np.sqrt(eps_x * K0**2 - kpar**2 * eps_x / eps_z + 0j)
    return q, q / eps_x


def reflect(pol, eps_a, layers, eps_s, phi):
    """Exact Airy recursion; layers = [(eps_x, eps_z, d), ...] from the top."""
    kpar = K0 * np.sqrt(eps_a) * np.sin(phi)
    media = [(eps_a, eps_a, 0.0)] + list(layers) + [(eps_s, eps_s, 0.0)]
    waves = [wave(pol, m[0], m[1], kpar) for m in media]
    r = 0j
    for j in reversed(range(len(media) - 1)):
        y_up, y_down = waves[j][1], waves[j + 1][1]
        r_face = (y_up - y_down) / (y_up + y_down)
        back = r * np.exp(2j * waves[j + 1][0] * media[j + 1][2])
        r = (r_face + back) / (1 + r_face * back)
    return r


def rho(eps_a, layers, eps_s, phi):
    return (reflect("p", eps_a, layers, eps_s, phi)
            / reflect("s", eps_a, layers, eps_s, phi))


def log_change(eps_a, layers, eps_s, phi):
    return np.log(rho(eps_a, layers, eps_s, phi) / rho(eps_a, [], eps_s, phi))


def reflect_ode(pol, eps_a, profile, d, eps_s, phi):
    """Integrate the field equations; profile(u) = (eps_x, eps_z), u = z/d."""
    kpar = K0 * np.sqrt(eps_a) * np.sin(phi)

    def rhs(u, y):
        ex, ez = profile(u)
        if pol == "s":
            return d * 1j * np.array([y[1], (ex * K0**2 - kpar**2) * y[0]])
        return d * 1j * np.array([ex * y[1], (K0**2 - kpar**2 / ez) * y[0]])

    y_sub = wave(pol, eps_s, eps_s, kpar)[1]
    y_amb = wave(pol, eps_a, eps_a, kpar)[1]
    sol = solve_ivp(rhs, (1.0, 0.0), np.array([1.0 + 0j, y_sub]),
                    method="DOP853", rtol=1e-11, atol=1e-14)
    assert sol.success
    field, flux = sol.y[:, -1]
    return (y_amb * field - flux) / (y_amb * field + flux)


def film_factor(eps_a, eps_s, ex, ez):
    return eps_s + eps_a - ex - eps_s * eps_a / ez


def slope(eps_a, eps_s, ex, ez, phi):
    """Derived first-order coefficient of ln(rho), per nm."""
    c2, s2 = np.cos(phi)**2, np.sin(phi)**2
    return (2j * K0 * np.sqrt(eps_a) * np.cos(phi) * s2 * eps_s
            * film_factor(eps_a, eps_s, ex, ez)
            / ((eps_s - eps_a) * (eps_s * c2 - eps_a * s2)))


def curvature(eps_a, eps_s, ex, ez, phi):
    """Derived coefficient of d^2 in ln(rho), per nm^2."""
    kpar = K0 * np.sqrt(eps_a) * np.sin(phi)
    q0 = wave("s", eps_a, eps_a, kpar)[0]
    q2 = wave("s", eps_s, eps_s, kpar)[0]
    p0, z0 = q0 / eps_a, q2 / eps_s
    c1s = 2j * q0 * (eps_s - ex) / (eps_s - eps_a)
    c2s = c1s * 1j * q2 * (ex - eps_a) / (eps_s - eps_a)
    z1 = -1j * (K0**2 - kpar**2 / ez - ex * z0**2)
    gap = p0**2 - z0**2
    c1p = -2 * p0 * z1 / gap
    return c1p * z0 * (1j * ex + z1 / gap) - c2s


def numeric_slope(eps_a, eps_s, ex, ez, phi, h=1e-3):
    plus = log_change(eps_a, [(ex, ez, h)], eps_s, phi)
    minus = log_change(eps_a, [(ex, ez, -h)], eps_s, phi)
    return (plus - minus) / (2 * h)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---- exact recursion against direct integration of the field equations
for pol in "sp":
    a = reflect(pol, 1.0, [(4 + 0.5j, 3 + 0.2j, 60.0)], 15 + 0.3j, 1.1)
    b = reflect_ode(pol, 1.0, lambda u: (4 + 0.5j, 3 + 0.2j), 60.0,
                    15 + 0.3j, 1.1)
    assert close(a, b, 1e-7)

# ---- first- and second-order coefficients in very different media
cases = [(1.0, 15.6 + 0.24j, 2.72, 2.72, 70),
         (1.77, 15.6 + 0.24j, 4 + 0.5j, 4 + 0.5j, 65),
         (1.0, -10 + 1.5j, 2.5, 2.9, 60),
         (1.0, 2.13, -10 + 15j, -10 + 15j, 50),
         (1.0, 15.6, 6.0, 5.0, 78)]
worst1 = worst2 = 0.0
for ea, es, ex, ez, deg in cases:
    ph = np.radians(deg)
    c1 = slope(ea, es, ex, ez, ph)
    worst1 = max(worst1, abs(numeric_slope(ea, es, ex, ez, ph) / c1 - 1))
    h = 0.02
    second = (log_change(ea, [(ex, ez, h)], es, ph)
              + log_change(ea, [(ex, ez, -h)], es, ph)) / (2 * h**2)
    worst2 = max(worst2, abs(second / curvature(ea, es, ex, ez, ph) - 1))
assert worst1 < 1e-5   # truncation of the central difference
assert worst2 < 1e-3   # truncation of the second difference

# ---- graded film: the integral over depth replaces a constant film factor
es, ph = 15.6 + 0.24j, np.radians(70)
grade = lambda u: (2.0 + 4.0 * u, 2.0 + 4.0 * u)
h = 0.05
ratio = [reflect_ode("p", 1.0, grade, t, es, ph)
         / reflect_ode("s", 1.0, grade, t, es, ph) for t in (h, -h)]
graded_slope = np.log(ratio[0] / ratio[1]) / (2 * h)
nodes, weights = np.polynomial.legendre.leggauss(12)
u_nodes = (nodes + 1) / 2
predicted = sum(w / 2 * slope(1.0, es, *grade(u), ph)
                for u, w in zip(u_nodes, weights))
assert close(graded_slope, predicted, 1e-4)

# ---- stack: contributions add; layer order enters only at second order
eps_A, eps_B = 2.13, 5.0


def stack(t, order):
    return log_change(1.0, [(e, e, t) for e in order], es, ph)


h = 1e-3
add = (stack(h, (eps_A, eps_B)) - stack(-h, (eps_A, eps_B))) / (2 * h)
assert close(add, slope(1.0, es, eps_A, eps_A, ph)
             + slope(1.0, es, eps_B, eps_B, ph), 1e-5)
swap = [abs(stack(t, (eps_A, eps_B)) - stack(t, (eps_B, eps_A)))
        for t in (0.1, 0.2)]
swap_ratio = swap[1] / swap[0]
assert abs(swap_ratio - 4) < 0.15

# ---- angle cannot separate thickness from permittivity at first order
j_ratio = film_factor(1.0, es, eps_A, eps_A) / film_factor(1.0, es, eps_B, eps_B)
for deg in (40, 55, 70, 80):
    a = numeric_slope(1.0, es, eps_A, eps_A, np.radians(deg))
    b = numeric_slope(1.0, es, eps_B, eps_B, np.radians(deg))
    assert close(a / b, j_ratio, 1e-5)

# ---- lossless media: Psi change starts as d^2, Delta departs from linear as d^3
lossless = [log_change(1.0, [(2.72, 2.72, t)], 15.6, ph) for t in (0.5, 1.0)]
c1 = slope(1.0, 15.6, 2.72, 2.72, ph)
psi_ratio = lossless[1].real / lossless[0].real
delta_ratio = ((lossless[1].imag - c1.imag)
               / (lossless[0].imag - 0.5 * c1.imag))
assert abs(psi_ratio - 4) < 0.1 and abs(delta_ratio - 8) < 0.2

# ---- Brewster angle: rho vanishes for the bare surface but is linear in d
n_brew, eps_film = 3.95, 1.65**2
es_b, ph_b = n_brew**2, np.arctan(n_brew)
kpar = K0 * np.sin(ph_b)
q0, q2 = K0 * np.cos(ph_b), np.sqrt(es_b * K0**2 - kpar**2)
brew_slope = (2j * q0 * kpar**2 * film_factor(1.0, es_b, eps_film, eps_film)
              / (es_b * (q0 + q2 / es_b)**2 * reflect("s", 1.0, [], es_b, ph_b)))
h = 1e-3
brew_exact = (rho(1.0, [(eps_film, eps_film, h)], es_b, ph_b)
              - rho(1.0, [(eps_film, eps_film, -h)], es_b, ph_b)) / (2 * h)
assert abs(rho(1.0, [], es_b, ph_b)) < 1e-12
assert close(brew_exact, brew_slope, 1e-5)

# ================= worked example: film growth on hot silicon =============
n_si, n_film, angle_deg, per_cycle = 3.95 + 0.03j, 1.65, 70.0, 0.1
phi, eps_si, eps_f = np.radians(angle_deg), n_si**2, n_film**2
bare = rho(1.0, [], eps_si, phi)
psi0 = np.arctan(abs(bare))
delta0 = np.degrees(-np.angle(bare)) % 360
C1 = slope(1.0, eps_si, eps_f, eps_f, phi)
C2 = curvature(1.0, eps_si, eps_f, eps_f, phi)
delta_slope = -np.degrees(C1.imag)
psi_slope = np.degrees(0.5 * np.sin(2 * psi0) * C1.real)


def exact_angles(layers, eps_a=1.0, eps_s=eps_si, ph=phi):
    """Exact changes of Delta and Psi (degrees) from the bare reference."""
    new = rho(eps_a, layers, eps_s, ph)
    return (-np.degrees(np.angle(new / bare)),
            np.degrees(np.arctan(abs(new)) - psi0))


print("INPUTS")
print(f"wavelength = {WAVELENGTH:.0f} nm, angle = {angle_deg:.0f} deg")
print(f"silicon index (rough, hot) = {n_si.real:.2f} + {n_si.imag:.2f}i")
print(f"film index = {n_film:.2f}, growth = {per_cycle:.1f} nm/cycle")
print("LINEAR LAW")
print(f"eps_s = {eps_si.real:.3f} + {eps_si.imag:.3f}i, eps_f = {eps_f:.4f}")
J = film_factor(1.0, eps_si, eps_f, eps_f)
print(f"film factor J/d = {J.real:.3f} + {J.imag:.3f}i")
print(f"bare Psi = {np.degrees(psi0):.3f} deg, Delta = {delta0:.3f} deg")
print(f"C1 = {C1.real:.3e} + ({C1.imag:.3e})i per nm")
print(f"C2 = {C2.real:.3e} + ({C2.imag:.3e})i per nm^2")
print(f"Delta slope = {delta_slope:.3f} deg/nm")
print(f"Psi slope = {psi_slope:.4f} deg/nm")
print(f"Delta change per cycle = {delta_slope * per_cycle:.4f} deg")
print(f"thickness for 0.01 deg of Delta = {0.01 / abs(delta_slope):.4f} nm")
print("EXACT AGAINST LINEAR (changes in deg)")
for cycles in (1, 10, 30, 100):
    d = cycles * per_cycle
    dd, dp = exact_angles([(eps_f, eps_f, d)])
    print(f"{d:4.1f} nm: Delta {dd:.3f} / {delta_slope * d:.3f},"
          f" Psi {dp:.4f} / {psi_slope * d:.4f}")
    if cycles == 1:
        assert close(dd, delta_slope * d, 0.01)
grid = np.arange(0.01, 30, 0.01)
errors = np.array([exact_angles([(eps_f, eps_f, d)])[0] / (delta_slope * d) - 1
                   for d in grid])
beyond = np.abs(errors) > 0.01
assert beyond.any()
print(f"Delta reading first errs by 1% at {grid[np.argmax(beyond)]:.2f} nm")

print("SAME THICKNESS, DIFFERENT FILM (1 nm, error of linear ln rho)")
eps_metal = -10 + 15j
film_errors = []
for name, e in (("dielectric", eps_f), ("model conductor", eps_metal)):
    lin = slope(1.0, eps_si, e, e, phi)
    err = abs(log_change(1.0, [(e, e, 1.0)], eps_si, phi) / lin - 1)
    est = abs(curvature(1.0, eps_si, e, e, phi) / lin)
    film_errors.append(err)
    print(f"{name}: exact {100 * err:.2f} %, second order {100 * est:.2f} %")
print(f"conductor eps = {eps_metal.real:.0f} + {eps_metal.imag:.0f}i")
assert film_errors[1] > 2 * film_errors[0]
print(f"Brewster angle, lossless index {n_brew}: {np.degrees(ph_b):.2f} deg")
print(f"there |rho| grows by {abs(brew_slope):.5f} per nm")

print("NEGLECTED EFFECTS")
n_wrong = 1.60
wrong = -np.degrees(slope(1.0, eps_si, n_wrong**2, n_wrong**2, phi).imag)
print(f"assumed index {n_wrong:.2f}: thickness off by"
      f" {100 * (delta_slope / wrong - 1):.2f} %")
n_normal = 1.63
aniso = -np.degrees(slope(1.0, eps_si, eps_f, n_normal**2, phi).imag)
print(f"normal index {n_normal:.2f}: Delta slope off by"
      f" {100 * (aniso / delta_slope - 1):.2f} %")

# Bruggeman mixture of film and void in equal parts
fill = 0.5
b = (3 * fill - 1) * eps_f + (2 - 3 * fill)
eps_half = (b + np.sqrt(b**2 + 8 * eps_f)) / 4
assert abs(fill * (eps_f - eps_half) / (eps_f + 2 * eps_half)
           + (1 - fill) * (1 - eps_half) / (1 + 2 * eps_half)) < 1e-12
dense = exact_angles([(eps_f, eps_f, per_cycle)])[0]
porous = exact_angles([(eps_half, eps_half, per_cycle / fill)])[0]
print(f"half-dense layer: eps = {eps_half:.3f}")
print(f"same matter half dense: Delta signal x {porous / dense:.3f}")


def buried_slope(above, below, h=1e-3):
    up = rho(1.0, above + [(eps_f, eps_f, h)] + below, eps_si, phi)
    down = rho(1.0, above + [(eps_f, eps_f, -h)] + below, eps_si, phi)
    return -np.degrees(np.angle(up / down)) / (2 * h)


n_inter = 1.46
rough = buried_slope([(eps_half, eps_half, 1.0)], [])
inter = buried_slope([], [(n_inter**2, n_inter**2, 1.0)])
print(f"constant 1 nm rough top: Delta slope"
      f" {100 * (rough / delta_slope - 1):+.2f} %")
print(f"1 nm interlayer, index {n_inter}: Delta slope"
      f" {100 * (inter / delta_slope - 1):+.2f} %")

dn_dT, dk_dT = 4e-4, 1e-4
warm = exact_angles([], eps_s=(n_si + dn_dT + 1j * dk_dT)**2)
print(f"rough silicon drift: dn = {dn_dT:.0e}, dk = {dk_dT:.0e} per K")
print(f"+1 K: Delta {warm[0]:+.5f} deg, Psi {warm[1]:+.5f} deg")
print(f"+1 K, bare wafer: apparent thickness {warm[0] / delta_slope:+.5f} nm")
tilt_deg = 0.01
tilt = exact_angles([], ph=phi + np.radians(tilt_deg))
print(f"+{tilt_deg} deg tilt: Delta {tilt[0]:+.5f}, Psi {tilt[1]:+.5f} deg")
print(f"same tilt, bare wafer: apparent thickness {tilt[0] / delta_slope:+.5f} nm")
gas_index = 1 + 3e-4 * (1 / 760) * (273 / 473)
gas_phi = np.arcsin(np.sin(phi) / gas_index)
gas = exact_angles([], eps_a=gas_index**2, ph=gas_phi)
print(f"1 Torr N2 at 473 K: index - 1 = {gas_index - 1:.1e}")
print(f"N2 gas, bare wafer: apparent thickness {gas[0] / delta_slope:+.1e} nm")
print("NUMERICAL TESTS")
print(f"worst first-order mismatch = {worst1:.1e}")
print(f"worst second-order mismatch = {worst2:.1e}")
print(f"doubling d: layer-order effect x {swap_ratio:.3f}")
print(f"lossless, doubling d: change in ln tan Psi x {psi_ratio:.3f}")
print(f"lossless, doubling d: Delta nonlinearity x {delta_ratio:.3f}")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS
wavelength = 633 nm, angle = 70 deg
silicon index (rough, hot) = 3.95 + 0.03i
film index = 1.65, growth = 0.1 nm/cycle
LINEAR LAW
eps_s = 15.602 + 0.237i, eps_f = 2.7225
film factor J/d = 8.148 + 0.150i
bare Psi = 11.065 deg, Delta = 178.866 deg
C1 = 6.682e-04 + (5.539e-02)i per nm
C2 = 9.731e-04 + (-3.148e-05)i per nm^2
Delta slope = -3.174 deg/nm
Psi slope = 0.0072 deg/nm
Delta change per cycle = -0.3174 deg
thickness for 0.01 deg of Delta = 0.0032 nm
EXACT AGAINST LINEAR (changes in deg)
 0.1 nm: Delta -0.317 / -0.317, Psi 0.0008 / 0.0007
 1.0 nm: Delta -3.170 / -3.174, Psi 0.0177 / 0.0072
 3.0 nm: Delta -9.459 / -9.522, Psi 0.1155 / 0.0216
10.0 nm: Delta -30.029 / -31.738, Psi 1.0599 / 0.0721
Delta reading first errs by 1% at 3.83 nm
SAME THICKNESS, DIFFERENT FILM (1 nm, error of linear ln rho)
dielectric: exact 1.76 %, second order 1.76 %
model conductor: exact 11.40 %, second order 12.52 %
conductor eps = -10 + 15i
Brewster angle, lossless index 3.95: 75.79 deg
there |rho| grows by 0.01129 per nm
NEGLECTED EFFECTS
assumed index 1.60: thickness off by 2.53 %
normal index 1.63: Delta slope off by -1.74 %
half-dense layer: eps = 1.721
same matter half dense: Delta signal x 1.428
constant 1 nm rough top: Delta slope -0.19 %
1 nm interlayer, index 1.46: Delta slope -0.24 %
rough silicon drift: dn = 4e-04, dk = 1e-04 per K
+1 K: Delta -0.00333 deg, Psi +0.00287 deg
+1 K, bare wafer: apparent thickness +0.00105 nm
+0.01 deg tilt: Delta -0.00185, Psi -0.01620 deg
same tilt, bare wafer: apparent thickness +0.00058 nm
1 Torr N2 at 473 K: index - 1 = 2.3e-07
N2 gas, bare wafer: apparent thickness -1.8e-06 nm
NUMERICAL TESTS
worst first-order mismatch = 6.3e-07
worst second-order mismatch = 3.2e-04
doubling d: layer-order effect x 3.999
lossless, doubling d: change in ln tan Psi x 3.997
lossless, doubling d: Delta nonlinearity x 7.993
ALL CHECKS PASSED
```
